# When does difference learning reduce the variance of reaction energies?: verification in Python

```python
"""
Result under test: Var(E-C) < Var(E) if and only if r > s_C/(2 s_E).
E, C: expensive and cheap reaction energies over the same population.
s_E, s_C: their positive standard deviations; r: their correlation.
D = E-C is the difference-learning target. Variances divide by n.
Example: SiH3X + H2O -> SiH3OH + HX at fixed idealised geometries.
Lengths are in angstrom, quantum-chemical energies in hartree until
they are converted to eV for the statistics.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, cc, lib
from pyscf.hessian import thermo

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
TETRA = np.degrees(np.arccos(-1.0 / 3.0))
SI_H = 1.48
# atom, Si-Y length, Y-H length, number of H on Y, Si-Y-H, H-Y-H angles
GROUPS = {
    "H": ("H", SI_H, 0.74, 0, 0.0, 0.0),
    "F": ("F", 1.60, 0.92, 0, 0.0, 0.0),
    "Cl": ("Cl", 2.05, 1.28, 0, 0.0, 0.0),
    "NH2": ("N", 1.72, 1.01, 2, 120.0, 107.0),
    "CH3": ("C", 1.87, 1.09, 3, 110.0, TETRA),
    "SH": ("S", 2.14, 1.34, 1, 97.0, 92.0),
    "PH2": ("P", 2.25, 1.42, 2, 95.0, 93.5),
    "SiH3": ("Si", 2.33, SI_H, 3, 110.0, TETRA),
    "OH": ("O", 1.65, 0.96, 1, 117.0, 104.5),
}
CORE_ORBITALS = {"H": 0, "C": 1, "N": 1, "O": 1, "F": 1,
                 "Si": 5, "P": 5, "S": 5, "Cl": 5}


def build(group, silyl, stretch=0.0):
    """Return SiH3-X if silyl is true, otherwise H-X."""
    atom, si_length, h_length, count, si_angle, h_angle = GROUPS[group]
    bond = si_length if silyl else h_length
    angle = np.radians(si_angle if silyl else h_angle)
    atoms = [("Si" if silyl else "H", (0.0, 0.0, 0.0)),
             (atom, (0.0, 0.0, bond + stretch))]
    if silyl:
        polar = np.radians(TETRA)
        for azimuth in np.radians([60.0, 180.0, 300.0]):
            atoms.append(("H", tuple(SI_H * np.array([
                np.sin(polar) * np.cos(azimuth),
                np.sin(polar) * np.sin(azimuth), np.cos(polar)]))))
    azimuths = []
    if count == 1:
        azimuths = [0.0]
    elif count == 2:
        cosine = ((np.cos(np.radians(h_angle)) - np.cos(angle)**2)
                  / np.sin(angle)**2)
        half = 0.5 * np.arccos(np.clip(cosine, -1.0, 1.0))
        azimuths = [np.pi - half, np.pi + half]
    elif count == 3:
        azimuths = np.radians([0.0, 120.0, 240.0])
    for azimuth in azimuths:
        atoms.append(("H", tuple(np.array([0.0, 0.0, bond + stretch])
            + h_length * np.array([np.sin(angle) * np.cos(azimuth),
                                   np.sin(angle) * np.sin(azimuth),
                                   -np.cos(angle)]))))
    return atoms


def frozen_core(atoms):
    return sum(CORE_ORBITALS[symbol] for symbol, _ in atoms)


def converged_hf(atoms, basis, fitted=False):
    molecule = gto.M(atom=atoms, basis=basis, verbose=0)
    field = scf.RHF(molecule)
    if fitted:
        field = field.density_fit()
    field.conv_tol = 1e-9
    field.kernel()
    assert field.converged
    return field


def mp2_energy(atoms, basis, fitted=False):
    field = converged_hf(atoms, basis, fitted)
    correlation = mp.MP2(field, frozen=frozen_core(atoms)).kernel()[0]
    return field.e_tot + correlation


def all_levels(atoms):
    """Energies: CCSD(T), HF/6-31G*, HF/STO-3G, one-shot HF, MP2."""
    small = scf.RHF(gto.M(atom=atoms, basis="sto-3g", verbose=0))
    small.conv_tol = 1e-9
    guess = small.get_init_guess(key="minao")
    fock = small.get_fock(dm=guess)
    orbital_energy, orbitals = small.eig(fock, small.get_ovlp())
    occupation = small.get_occ(orbital_energy, orbitals)
    density = small.make_rdm1(orbitals, occupation)
    one_shot = small.energy_tot(dm=density)
    small.kernel(dm0=density)
    assert small.converged and one_shot >= small.e_tot - 1e-8
    field = converged_hf(atoms, "6-31g*")
    core = frozen_core(atoms)
    second_order = mp.MP2(field, frozen=core).kernel()[0]
    cluster = cc.CCSD(field, frozen=core)
    cluster.kernel()
    assert cluster.converged
    # A two-electron molecule has no triple excitations.
    triples = 0.0 if field.mol.nelectron == 2 else cluster.ccsd_t()
    return np.array([field.e_tot + cluster.e_corr + triples,
                     field.e_tot, small.e_tot, one_shot,
                     field.e_tot + second_order])


def moments(expensive, cheap):
    return (np.std(expensive), np.std(cheap),
            np.corrcoef(expensive, cheap)[0, 1])


# A skewed finite population permits a continuous scan of correlation.
raw = np.array([0.0, 0.2, 0.3, 0.9, 1.4, 2.7, 5.0])
other = np.array([1.0, -2.0, 0.5, 3.0, -1.0, 0.2, 0.7])
u = (raw - raw.mean()) / raw.std()
v = other - other.mean()
v = v - u * np.mean(u * v)
v /= v.std()


def model_cheap(width, correlation):
    return width * (correlation * u + np.sqrt(1 - correlation**2) * v)


model_se, model_sc, model_r = 0.5, 0.6, 0.5
model_e = 3.0 + model_se * u
for width in (0.1, 0.4, 0.6, 0.9):
    crossing = brentq(lambda value: np.var(
        model_e - model_cheap(width, value)) - np.var(model_e), -0.9, 0.999)
    assert abs(crossing - width / (2 * model_se)) < 1e-9
for value in np.linspace(-1, 1, 41):
    assert np.var(model_e - model_cheap(1.1, value)) > np.var(model_e)
model_d = model_e - model_cheap(model_sc, model_r)
assert np.var(model_d) > np.var(model_e)
print(f"Model s_E, s_C = {model_se:.3f}, {model_sc:.3f} eV")
print(f"Model r, threshold = {model_r:.3f}, {model_sc/(2*model_se):.3f}")
print(f"Model s_D = {np.std(model_d):.4f} eV")
print(f"Model variances E, D = {np.var(model_e):.4f}, "
      f"{np.var(model_d):.4f} eV^2")
model_best = minimize_scalar(lambda a: np.var(
    model_e - a * model_cheap(model_sc, model_r)))
print(f"Model best scale, spread = {model_best.x:.4f}, "
      f"{np.sqrt(model_best.fun):.4f} eV")

# Smaller variance need not mean smaller error after fitting features.
x = np.array([-1.0, -1.0, 1.0, 1.0])
z = np.array([-1.0, 1.0, -1.0, 1.0])
feature_e, feature_d = 2 * x, 2 * x - (x + z)
design = np.column_stack([np.ones(4), x])
fit_errors = []
for target in (feature_e, feature_d):
    coefficients = np.linalg.lstsq(design, target, rcond=None)[0]
    fit_errors.append(np.mean((target - design @ coefficients)**2))
assert np.var(feature_d) < np.var(feature_e)
assert fit_errors[1] > fit_errors[0] + 0.1
print(f"Feature case variances E, D = {np.var(feature_e):.2f}, "
      f"{np.var(feature_d):.2f} (unitless)")
print(f"Feature case fit MSE E, D = {abs(fit_errors[0]):.2f}, "
      f"{fit_errors[1]:.2f} (unitless)")

# Electronic reaction energies from explicit molecular calculations.
silyl_energy = {name: all_levels(build(name, True)) for name in GROUPS}
hydride_energy = {name: all_levels(build(name, False)) for name in GROUPS}
# Silane is generated in two different orientations.
assert np.allclose(silyl_energy["H"], hydride_energy["SiH3"], atol=2e-6)
names = [name for name in GROUPS if name != "OH"]
reaction = EV * np.array([
    silyl_energy["OH"] + hydride_energy[name]
    - silyl_energy[name] - hydride_energy["OH"] for name in names])
expensive = reaction[:, 0]
n = len(names)
print("Reaction energies, eV: CCSD(T), HF/6-31G*, HF/STO-3G, one-shot")
for name, row in zip(names, reaction):
    print(f"  X={name:4s} " + " ".join(f"{value:9.4f}" for value in row[:4]))
print(f"Number of reactions = {n}; s_E = {np.std(expensive):.4f} eV")

labels = ("HF/6-31G*", "HF/STO-3G", "one-shot HF/STO-3G")
rng = np.random.default_rng(4)
for column, label in enumerate(labels, 1):
    cheap = reaction[:, column]
    difference = expensive - cheap
    se, sc, r = moments(expensive, cheap)
    threshold = sc / (2 * se)
    reduced = np.var(difference) < np.var(expensive)
    assert reduced == (r > threshold)
    assert np.isclose(np.var(difference), se**2 + sc**2 - 2*r*se*sc,
                      rtol=1e-10, atol=1e-12)
    best = minimize_scalar(lambda a: np.var(expensive - a * cheap))
    scale = r * se / sc
    assert abs(best.x - scale) < 1e-5 * max(1, abs(scale))
    assert np.isclose(best.fun, (1-r**2)*se**2, rtol=1e-7, atol=1e-10)
    endpoint = brentq(lambda a: np.var(expensive-a*cheap)-se**2,
                      *sorted((scale, 3*scale)))
    assert np.isclose(endpoint, 2*scale, rtol=1e-8, atol=1e-10)
    for target in (expensive, difference):
        errors = [target[i] - np.delete(target, i).mean() for i in range(n)]
        assert np.isclose(np.mean(np.square(errors)),
                          (n/(n-1))**2*np.var(target))
    margins = []
    for i in range(n):
        a, b, c = moments(np.delete(expensive, i), np.delete(cheap, i))
        margins.append(c - b/(2*a))
    safe = abs(np.std(difference) - se) / 2
    directions = list(rng.normal(size=(100, n)))
    unit_e = (expensive-expensive.mean()) / se
    unit_d = (difference-difference.mean()) / np.std(difference)
    directions += [unit_e-unit_d, unit_d-unit_e]
    for direction in directions:
        shift = direction-direction.mean()
        shift *= 0.999*safe/np.std(shift)
        assert (np.std(difference+shift) < np.std(expensive+shift)) == reduced
    print(f"{label}: variance reduced = {reduced}")
    print(f"  s_C={sc:.4f} eV, r={r:.4f}, threshold={threshold:.4f}")
    print(f"  s_D={np.std(difference):.4f} eV, "
          f"variance ratio D/E={np.var(difference)/se**2:.4f}")
    print(f"  best scale={best.x:.4f}, "
          f"best spread={np.sqrt(best.fun):.4f} eV")
    print(f"  leave-one-out margin: {min(margins):.4f} to {max(margins):.4f}")
    print(f"  safe spread of reference shifts={safe:.4f} eV")
    alternative = reaction[:, 4]
    print(f"  with MP2 reference: s_E={np.std(alternative):.4f}, "
          f"s_D={np.std(alternative-cheap):.4f} eV")

# Reaction-dependent shifts size several omissions; common shifts cancel.
method_shift = reaction[:, 4] - expensive
print(f"Spread of MP2-CCSD(T) shifts = {np.std(method_shift):.4f} eV")
basis_relative = []
for name in ("F", "Cl"):
    large = (mp2_energy(build(name, False), "def2-tzvp", True)
             - mp2_energy(build(name, True), "def2-tzvp", True))
    small = hydride_energy[name][4] - silyl_energy[name][4]
    basis_relative.append(EV*(large-small))
print(f"TZVP basis shift, F relative to Cl = "
      f"{basis_relative[0]-basis_relative[1]:.4f} eV")
stretch = 0.03
stretched = mp2_energy(build("F", True, stretch), "6-31g*")
geometry_shift = -EV*(stretched-silyl_energy["F"][4])
print(f"Si-F stretch = {stretch:.3f} angstrom")
print(f"Reaction shift from Si-F stretch = {geometry_shift:.4f} eV")


def zero_point(atoms):
    field = converged_hf(atoms, "sto-3g")
    hessian = field.Hessian().kernel()
    waves = np.asarray(thermo.harmonic_analysis(
        field.mol, hessian)["freq_wavenumber"])
    return 0.5*np.sum(waves.real.clip(min=0))*100*constants.h*constants.c/constants.e


zero_h = zero_point(build("H", False)) - zero_point(build("H", True))
zero_cl = zero_point(build("Cl", False)) - zero_point(build("Cl", True))
print(f"Zero-point shift, H relative to Cl = {zero_h-zero_cl:.4f} eV")
temperature = 500.0
thermal = constants.k*temperature/constants.e
translation = []
for name in names:
    masses = [gto.M(atom=build(name, silyl), basis="sto-3g", verbose=0)
              .atom_mass_list(isotope_avg=True).sum() for silyl in (False, True)]
    translation.append(-1.5*thermal*np.log(masses[0]/masses[1]))
print(f"Temperature = {temperature:.0f} K; kT = {thermal:.4f} eV")
print(f"Spread of translational shifts = {np.std(translation):.4f} eV")
one_reaction = np.zeros(n)
one_reaction[0] = 1.0
print(f"Spread per unit shift of one reaction = {np.std(one_reaction):.4f}")
print("all assertions hold")
```

It prints:

```
Model s_E, s_C = 0.500, 0.600 eV
Model r, threshold = 0.500, 0.600
Model s_D = 0.5568 eV
Model variances E, D = 0.2500, 0.3100 eV^2
Model best scale, spread = 0.4167, 0.4330 eV
Feature case variances E, D = 4.00, 2.00 (unitless)
Feature case fit MSE E, D = 0.00, 1.00 (unitless)
Reaction energies, eV: CCSD(T), HF/6-31G*, HF/STO-3G, one-shot
  X=H      -0.7516   -0.5837   -0.1756    0.0649
  X=F       0.7047    0.7184    0.4078    0.5897
  X=Cl      0.1071    0.0954    1.0042    1.3538
  X=NH2    -0.5444   -0.5898   -0.1755   -0.1353
  X=CH3    -1.0567   -1.1687   -0.5558   -0.3615
  X=SH     -0.3587   -0.4523    0.0011    0.1278
  X=PH2    -0.7268   -0.8977   -0.3627   -0.2002
  X=SiH3   -0.8593   -1.0926   -0.3822   -0.1415
Number of reactions = 8; s_E = 0.5434 eV
HF/6-31G*: variance reduced = True
  s_C=0.5929 eV, r=0.9832, threshold=0.5456
  s_D=0.1152 eV, variance ratio D/E=0.0449
  best scale=0.9011, best spread=0.0991 eV
  leave-one-out margin: 0.3908 to 0.4576
  safe spread of reference shifts=0.2141 eV
  with MP2 reference: s_E=0.5684, s_D=0.1062 eV
HF/STO-3G: variance reduced = True
  s_C=0.4764 eV, r=0.8195, threshold=0.4383
  s_D=0.3129 eV, variance ratio D/E=0.3316
  best scale=0.9348, best spread=0.3114 eV
  leave-one-out margin: 0.2778 to 0.6921
  safe spread of reference shifts=0.1152 eV
  with MP2 reference: s_E=0.5684, s_D=0.3220 eV
one-shot HF/STO-3G: variance reduced = True
  s_C=0.5244 eV, r=0.7695, threshold=0.4825
  s_D=0.3630 eV, variance ratio D/E=0.4461
  best scale=0.7974, best spread=0.3471 eV
  leave-one-out margin: 0.1526 to 0.6719
  safe spread of reference shifts=0.0902 eV
  with MP2 reference: s_E=0.5684, s_D=0.3726 eV
Spread of MP2-CCSD(T) shifts = 0.0358 eV
TZVP basis shift, F relative to Cl = -0.2284 eV
Si-F stretch = 0.030 angstrom
Reaction shift from Si-F stretch = 0.0053 eV
Zero-point shift, H relative to Cl = -0.0769 eV
Temperature = 500 K; kT = 0.0431 eV
Spread of translational shifts = 0.0438 eV
Spread per unit shift of one reaction = 0.3307
all assertions hold
```
